# Carbon Self-Compensation in GaN: When Gallium-Site Donors Offset Nitrogen-Site Acceptors: a program that tests the result

```python
"""Carbon self-compensation in GaN: site and charge equilibrium at growth.

Result under test: the reaction 2 C_N(0) -> C_N(-) + C_Ga(+) has energy R,
free of the Fermi level and of the carbon chemical potential. It fixes
N_Ga*N_minus = K*N_neutral**2, with K = exp(-R/kT)/g**2. Strong
self-compensation needs R < 0 and few outside donors.
Symbols: lam = 0 Ga-rich, 1 N-rich; fermi = Fermi level above valence edge;
C = total carbon; D = other ionized donors; densities in cm^-3, energies in eV.
Material parameters are rough round model values in the GaN regime.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import gammaln

KB = sc.k / sc.e
H_FORM = -1.2       # formation enthalpy of GaN
E_N0 = 3.2          # neutral C_N energy at zero chemical potentials
E_GA = 2.9          # C_Ga(+) energy at zero potentials and fermi = 0
ACC = 0.9           # C_N (0/-) level
DON_N = 0.3         # C_N (+/0) level, used only to size its neglect
G0 = 2.0            # degeneracy of neutral C_N
GAP_HOT, GAP_ROOM = 2.8, 3.4
M_E, M_H = 0.2, 1.5
EPS = 10.0
A_LAT, C_LAT = 3.19, 5.19    # angstrom
SITES = 2 / (np.sqrt(3) / 2 * A_LAT**2 * C_LAT) * 1e24
T_GROW = 1300.0
C_TOT, D_BG = 1e19, 2e16


def formation(fermi, lam, mu_c=0.0, shift=0.0):
    mu_ga, mu_n = lam * H_FORM, (1 - lam) * H_FORM
    neutral = E_N0 + mu_n - mu_c
    return {"neutral": neutral, "minus": neutral + ACC - fermi,
            "ga": E_GA + shift + mu_ga - mu_c + fermi,
            "plus": neutral - DON_N + fermi}


def reaction(lam, fermi=0.0, mu_c=0.0):
    e = formation(fermi, lam, mu_c)
    return e["minus"] + e["ga"] - 2 * e["neutral"]


def band_density(mass, temp):
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * temp / sc.h**2)**1.5 * 1e-6


def carriers_at(fermi, temp, gap):
    n = band_density(M_E, temp) * np.exp(-(gap - fermi) / (KB * temp))
    p = band_density(M_H, temp) * np.exp(-fermi / (KB * temp))
    return n, p


def equilibrium(C, D, lam, temp=T_GROW, carriers=True, plus=False,
                bind=None, shift=0.0):
    """Solve neutrality at fixed carbon; bind adds neutral nearest pairs."""
    kt = KB * temp
    degeneracy = {"neutral": G0, "minus": 1.0, "ga": 1.0,
                  "plus": 3.0 if plus else 0.0}

    def state(fermi):
        e = formation(fermi, lam, shift=shift)
        w = {s: SITES * degeneracy[s] * np.exp(-e[s] / kt) for s in e}
        pair = 0.0
        if bind is not None:
            pair = 4 * w["minus"] * w["ga"] / SITES * np.exp(bind / kt)
        single = sum(w.values())
        z = 2 * C / (single + np.sqrt(single**2 + 8 * pair * C))
        out = {s: z * w[s] for s in w}
        out["pair"] = pair * z**2
        out["mu_c"] = kt * np.log(z)
        out["n"], out["p"] = (carriers_at(fermi, temp, GAP_HOT)
                              if carriers else (0.0, 0.0))
        out["fermi"] = fermi
        return out

    def charge(fermi):
        s = state(fermi)
        return (D + s["ga"] + s["plus"] + s["p"] - s["minus"] - s["n"]) / C

    return state(brentq(charge, -1.0, 3.5, xtol=1e-14, rtol=1e-14))


def donor_closed(C, D, r_energy, temp=T_GROW):
    """C_Ga density from mass action and neutrality without carriers."""
    K = np.exp(-r_energy / (KB * temp)) / G0**2
    ionized = (4 * K * C**2 + D**2) / (
        4 * K * C + np.sqrt(4 * K * (C**2 - D**2) + D**2))
    return (ionized - D) / 2


def frozen_fermi(n_site, ga_site, D, temp):
    """Charge balance after cooling with the site populations frozen."""
    kt = KB * temp

    def charge(fermi):
        n, p = carriers_at(fermi, temp, GAP_ROOM)
        minus = n_site / (1 + G0 * np.exp((ACC - fermi) / kt))
        return (ga_site + D + p - minus - n) / n_site

    return brentq(charge, 0.0, GAP_ROOM, xtol=1e-13)


kt = KB * T_GROW

# Reservoir accounting: reaction energy and line crossing
for lam in (0.0, 0.4, 1.0):
    delta = E_GA - E_N0 + (2 * lam - 1) * H_FORM
    assert abs(reaction(lam, 1.7, 0.8) - (ACC + delta)) < 1e-12

    def gap_between_lines(f, lam=lam):
        e = formation(f, lam, mu_c=1.3)
        return e["minus"] - e["ga"]
    assert abs(brentq(gap_between_lines, -2, 4) - (ACC - delta) / 2) < 1e-10

# Mass action against an explicit canonical sum over lattice configurations
lattice, atoms = 10**9, 4000
count_error = 0.0
for lam in (0.5, 0.75, 1.0):
    for outside in (0, 600):
        k = np.arange((atoms - outside) // 2 + 1)
        minus, neutral = k + outside, atoms - 2 * k - outside
        logw = (-gammaln(k + 1) - gammaln(lattice - k + 1)
                - gammaln(minus + 1) - gammaln(neutral + 1)
                - gammaln(lattice - minus - neutral + 1)
                + neutral * np.log(G0) - k * reaction(lam) / kt)
        weight = np.exp(logw - logw.max())
        mean = (k * weight).sum() / weight.sum()
        err = abs(mean - donor_closed(atoms, outside, reaction(lam)))
        count_error = max(count_error, err)
# the finite number of atoms shifts the mean by a fraction of one atom
assert count_error < 0.5

# Pinning, closed form and half-donor law against numerical neutrality
for lam in (0.5, 1.0):
    cross = (ACC - (E_GA - E_N0 + (2 * lam - 1) * H_FORM)) / 2
    for C in (1e17, 1e19, 1e20):
        s = equilibrium(C, 0.0, lam, carriers=False)
        assert abs(s["fermi"] - cross) < 1e-9
        s = equilibrium(C, 0.3 * C, lam, carriers=False)
        assert abs(s["ga"] / donor_closed(C, 0.3 * C, reaction(lam)) - 1) < 1e-7
    step = 1e-4 * C_TOT
    up = equilibrium(C_TOT, step, lam, carriers=False)["ga"]
    down = equilibrium(C_TOT, -step, lam, carriers=False)["ga"]
    assert abs((up - down) / (2 * step) + 0.5) < 1e-4

# Holes at growth suppress C_Ga just as outside donors do
hot = equilibrium(C_TOT, D_BG, 0.5)
without = equilibrium(C_TOT, D_BG, 0.5, carriers=False)
assert hot["p"] > hot["n"] and hot["ga"] < without["ga"]
as_donor = donor_closed(C_TOT, D_BG + hot["p"] - hot["n"], reaction(0.5))
assert abs(as_donor / hot["ga"] - 1) < 1e-6

# Donor-doped layer: carbon removes electrons and does not compensate itself
ntype = equilibrium(1e17, 1e18, 1.0)
assert ntype["ga"] / 1e17 < 1e-6
assert abs(ntype["n"] / 9e17 - 1) < 1e-3

print(f"Gap: growth {GAP_HOT} eV, room {GAP_ROOM} eV; H = {H_FORM} eV")
print(f"e_N = {E_N0} eV, e_Ga = {E_GA} eV, alpha = {ACC} eV, g = {G0:.0f}")
print(f"Masses: electron {M_E}, hole {M_H} m_e; permittivity {EPS:.0f}")
print(f"Sites per sublattice = {SITES:.3e} cm^-3")
print(f"Carbon = {C_TOT:.1e}, other donors = {D_BG:.1e} cm^-3")
print(f"Growth T = {T_GROW:.0f} K, kT = {kt:.4f} eV")
n_i = np.sqrt(np.prod(carriers_at(1.0, T_GROW, GAP_HOT)))
print(f"Intrinsic density at growth = {n_i:.2e} cm^-3")
lam_zero = brentq(reaction, 0, 1)
print(f"R = 0 at lambda = {lam_zero:.3f}")
print(f"Largest counting-test error = {count_error:.3f} atom of {atoms}")

for lam in (0.0, 0.5, 0.75, 1.0):
    s = equilibrium(C_TOT, D_BG, lam)
    n_site = s["minus"] + s["neutral"]
    theta = (s["ga"] + D_BG) / n_site
    cold = frozen_fermi(n_site, s["ga"], D_BG, 300.0)
    formula = ACC + KB * 300 * np.log(G0 * theta / (1 - theta))
    assert abs(cold - formula) < 1e-5
    cross = (ACC - (E_GA - E_N0 + (2 * lam - 1) * H_FORM)) / 2
    print(f"lambda {lam:.2f}: R = {reaction(lam):+.2f} eV, E_x = {cross:.2f} eV")
    print(f"  growth E_F = {s['fermi']:.3f} eV, p = {s['p']:.2e} cm^-3")
    print(f"  C_N = {n_site:.3e}, C_Ga = {s['ga']:.3e} cm^-3")
    print(f"  theta = {theta:.4f}, E_F(300 K) = {cold:.3f} eV")
    print(f"  net acceptors = {n_site - s['ga'] - D_BG:.3e} cm^-3")

rich = equilibrium(C_TOT, D_BG, 1.0)
pure = equilibrium(C_TOT, 0.0, 1.0)
assert abs(pure["fermi"] - 1.2) < 1e-3
e = formation(1.2, 1.0)
print(f"N-rich crossing energy (mu_C = 0) = {e['ga']:.2f} eV")
print(f"N-rich implied mu_C above diamond = {rich['mu_c']:.2f} eV")
for held in (0.6, 1.2, 1.8):
    e = formation(held, 1.0)
    w_ga = np.exp(-e["ga"] / kt)
    w_n = np.exp(-e["minus"] / kt) + G0 * np.exp(-e["neutral"] / kt)
    print(f"N-rich, E_F held {held} eV: C_Ga/C_N = {w_ga / w_n:.2e}")
print(f"Midpoint C_Ga without carriers = {without['ga']:.2e} cm^-3")
print("Si-doped N-rich layer: carbon 1e17, donors 1e18 cm^-3")
print(f"  growth E_F = {ntype['fermi']:.3f} eV, n = {ntype['n']:.2e} cm^-3")
print(f"  C_Ga/carbon = {ntype['ga'] / 1e17:.1e}")
rich_n = rich["minus"] + rich["neutral"]
for temp in (300.0, 425.0):
    f = frozen_fermi(rich_n, rich["ga"], D_BG, temp)
    p = carriers_at(f, temp, GAP_ROOM)[1]
    print(f"N-rich at {temp:.0f} K: E_F = {f:.3f} eV, p = {p:.1e} cm^-3")

# Sizes of neglected effects
for shift in (-0.3, 0.3):
    s = equilibrium(C_TOT, D_BG, 1.0, shift=shift)
    print(f"e_Ga shift {shift:+.1f} eV: C_Ga/carbon = {s['ga'] / C_TOT:.3f}")
s = equilibrium(C_TOT, D_BG, 1.0, temp=1100.0)
print(f"Site freeze at 1100 K: C_Ga/carbon = {s['ga'] / C_TOT:.3f}")
for lam in (0.0, 1.0):
    s = equilibrium(C_TOT, D_BG, lam, plus=True)
    print(f"C_N(+)/carbon at lambda {lam:.0f} = {s['plus'] / C_TOT:.1e}")
bond = 1.95e-10
bind = sc.e / (4 * np.pi * sc.epsilon_0 * EPS * bond)
s = equilibrium(C_TOT, D_BG, 1.0, bind=bind)
print(f"Pair binding, point charges at 1.95 angstrom = {bind:.2f} eV")
print(f"  pairs = {s['pair']:.2e}, unpaired C_Ga = {s['ga']:.2e} cm^-3")
print(f"  net acceptors with pairs = {s['minus']+s['neutral']-s['ga']-D_BG:.2e} cm^-3")
ions = (rich["ga"] + rich["minus"] + D_BG) * 1e6
debye = np.sqrt(EPS * sc.epsilon_0 * sc.k * T_GROW / (sc.e**2 * ions))
screen = sc.e / (4 * np.pi * sc.epsilon_0 * EPS * debye)
print(f"Ionic screening: length {debye*1e9:.2f} nm, R lowered {screen:.3f} eV")
for lam in (0.0, 1.0):
    f = equilibrium(C_TOT, D_BG, lam)["fermi"]
    # rough Ga-rich vacancy energies at the valence edge: 1.0 (+), 0.0 (3+)
    vac = sum(q * SITES * np.exp(-(base - lam * H_FORM + q * f) / kt)
              for q, base in ((1, 1.0), (3, 0.0)))
    print(f"N-vacancy charge at lambda {lam:.0f} = {vac:.1e} cm^-3")


def gas_potential(mass_u, pressure, q_rot, vibrations):
    """Ideal-gas potential relative to the molecule's ground state."""
    q = (2 * np.pi * mass_u * sc.atomic_mass * sc.k * T_GROW / sc.h**2)**1.5
    q *= sc.k * T_GROW / pressure * q_rot
    for v in vibrations:
        q /= 1 - np.exp(-v / kt)
    return -kt * np.log(q)


# Rough molecular constants in eV; classical rotation checked by level sums
J = np.arange(300)
for B in (0.00025, 0.00735):
    direct = ((2 * J + 1) * np.exp(-B * J * (J + 1) / kt)).sum()
    assert abs(direct * B / kt - 1) < 0.03
torr = sc.torr
mu_n2 = gas_potential(28.0, 200 * torr, kt / (2 * 0.00025), [0.289]) / 2
mu_h2 = gas_potential(2.016, 100 * torr, kt / (2 * 0.00735), [0.516])
rot_nh3 = np.sqrt(np.pi * kt**3 / (0.00123**2 * 0.00077)) / 3
mu_nh3 = gas_potential(17.03, 100 * torr, rot_nh3,
                       [0.414, 0.118, 0.427, 0.427, 0.202, 0.202])
mu_ammonia = -0.40 + mu_nh3 - 1.5 * mu_h2
lattice_n = 3 * kt * np.log(1 - np.exp(-0.08 / kt))
print(f"Thermal free energy of lattice N = {lattice_n:.2f} eV")
for name, mu in (("N2, 200 Torr", mu_n2), ("NH3+H2, 100 Torr each", mu_ammonia)):
    lam = 1 - (mu - lattice_n) / H_FORM
    s = equilibrium(C_TOT, D_BG, lam)
    print(f"{name}: mu_N = {mu:.2f} eV, effective lambda = {lam:.2f}")
    print(f"  C_Ga/carbon = {s['ga'] / C_TOT:.1e}")

print("OK")
```

Printed output:

```
Gap: growth 2.8 eV, room 3.4 eV; H = -1.2 eV
e_N = 3.2 eV, e_Ga = 2.9 eV, alpha = 0.9 eV, g = 2
Masses: electron 0.2, hole 1.5 m_e; permittivity 10
Sites per sublattice = 4.373e+22 cm^-3
Carbon = 1.0e+19, other donors = 2.0e+16 cm^-3
Growth T = 1300 K, kT = 0.1120 eV
Intrinsic density at growth = 3.43e+14 cm^-3
R = 0 at lambda = 0.750
Largest counting-test error = 0.234 atom of 4000
lambda 0.00: R = +1.80 eV, E_x = 0.00 eV
  growth E_F = 0.704 eV, p = 7.78e+17 cm^-3
  C_N = 1.000e+19, C_Ga = 2.791e+12 cm^-3
  theta = 0.0020, E_F(300 K) = 0.757 eV
  net acceptors = 9.980e+18 cm^-3
lambda 0.50: R = +0.60 eV, E_x = 0.60 eV
  growth E_F = 0.713 eV, p = 7.17e+17 cm^-3
  C_N = 9.887e+18, C_Ga = 1.134e+17 cm^-3
  theta = 0.0135, E_F(300 K) = 0.807 eV
  net acceptors = 9.753e+18 cm^-3
lambda 0.75: R = +0.00 eV, E_x = 0.90 eV
  growth E_F = 0.903 eV, p = 1.31e+17 cm^-3
  C_N = 7.575e+18, C_Ga = 2.425e+18 cm^-3
  theta = 0.3228, E_F(300 K) = 0.899 eV
  net acceptors = 5.130e+18 cm^-3
lambda 1.00: R = -0.60 eV, E_x = 1.20 eV
  growth E_F = 1.200 eV, p = 9.24e+15 cm^-3
  C_N = 5.336e+18, C_Ga = 4.664e+18 cm^-3
  theta = 0.8778, E_F(300 K) = 0.969 eV
  net acceptors = 6.521e+17 cm^-3
N-rich crossing energy (mu_C = 0) = 2.90 eV
N-rich implied mu_C above diamond = 1.88 eV
N-rich, E_F held 0.6 eV: C_Ga/C_N = 1.49e+03
N-rich, E_F held 1.2 eV: C_Ga/C_N = 8.79e-01
N-rich, E_F held 1.8 eV: C_Ga/C_N = 2.23e-05
Midpoint C_Ga without carriers = 3.12e+17 cm^-3
Si-doped N-rich layer: carbon 1e17, donors 1e18 cm^-3
  growth E_F = 2.451 eV, n = 9.00e+17 cm^-3
  C_Ga/carbon = 2.0e-10
N-rich at 300 K: E_F = 0.969 eV, p = 2.4e+03 cm^-3
N-rich at 425 K: E_F = 0.998 eV, p = 1.2e+08 cm^-3
e_Ga shift -0.3 eV: C_Ga/carbon = 0.490
e_Ga shift +0.3 eV: C_Ga/carbon = 0.393
Site freeze at 1100 K: C_Ga/carbon = 0.479
C_N(+)/carbon at lambda 0 = 2.9e-02
C_N(+)/carbon at lambda 1 = 3.1e-05
Pair binding, point charges at 1.95 angstrom = 0.74 eV
  pairs = 9.55e+17, unpaired C_Ga = 3.77e+18 cm^-3
  net acceptors with pairs = 5.29e+17 cm^-3
Ionic screening: length 2.57 nm, R lowered 0.056 eV
N-vacancy charge at lambda 0 = 1.2e+16 cm^-3
N-vacancy charge at lambda 1 = 2.9e+09 cm^-3
Thermal free energy of lattice N = -0.23 eV
N2, 200 Torr: mu_N = -1.46 eV, effective lambda = -0.03
  C_Ga/carbon = 1.5e-07
NH3+H2, 100 Torr each: mu_N = -0.27 eV, effective lambda = 0.97
  C_Ga/carbon = 4.5e-01
OK
```
